# The Scharifker-Hills Transient for Instantaneous Nucleation and Its Dimensionless Maximum, part 1

(Sections cited here and not found follow in the second part.)

## First derivation: steady growth and the probability of an uncovered point

### The result

An electrode receives $N$ nuclei per unit area at time $t=0$, placed independently at random, and no further nuclei form. Ions of charge $z$ and number density $c$ diffuse to them with diffusion coefficient $D$ and are discharged as soon as they arrive. Each discharged ion adds a volume $v$ to the deposit. In the model of overlapping planar diffusion zones the current density is

$$
I(t)=zc\left(\frac{D}{\pi t}\right)^{1/2}\left[1-e^{-\pi NkDt}\right],\qquad k=(8\pi cv)^{1/2}. \tag{1}
$$

It has a single maximum, at the time $t_m$ for which $x_m=\pi NkDt_m$ is the positive root of

$$
e^{x}=1+2x,\qquad x_m=1.2564. \tag{2}
$$

The height $I_m$ and the time $t_m$ of the maximum satisfy

$$
\frac{I_m^2t_m}{z^2c^2D}=\frac{4x_m^2}{\pi(1+2x_m)^2}=0.1629. \tag{3}
$$

Neither the number of nuclei nor the growth constant $k$ appears in this combination.

The algebra is in atomic units, so the elementary charge is 1, an ion carries the charge $z$, and no Faraday constant is needed. The current is counted positive when metal is deposited. Numerical values are given in angstrom, second and elementary charge. No energy enters the problem, because the electrode potential is taken to be so far on the deposition side that the ion density at the metal surface is zero.

Three further assumptions hold throughout. The ions move by diffusion alone, without migration in an electric field and without convection. The bare electrode between the nuclei passes no current. The nuclei are hemispheres that start from negligible size.

### Diffusion to a plane

The first ingredient is the current to a flat electrode that consumes ions over its whole area. Let $y$ be the distance from the electrode and $u(y,t)$ the ion density. Then

$$
\frac{\partial u}{\partial t}=D\frac{\partial^2u}{\partial y^2},\qquad u(0,t)=0,\qquad u(y,0)=c .
$$

The problem contains no fixed length, so the density can depend on $y$ and $t$ through the ratio $\eta=y/(4Dt)^{1/2}$. Put $u=cf(\eta)$. Since $\partial\eta/\partial t=-\eta/(2t)$ and $\partial\eta/\partial y=(4Dt)^{-1/2}$, the diffusion equation becomes

$$
-\frac{\eta}{2t}f'=\frac{D}{4Dt}f''\quad\Longrightarrow\quad f''=-2\eta f'.
$$

Its first integral is $f'=Ae^{-\eta^2}$. The conditions $f(0)=0$ and $f(\infty)=1$ require $A\int_0^\infty e^{-\eta^2}d\eta=A\sqrt\pi/2=1$, so $A=2/\sqrt\pi$. The number of ions reaching unit area per unit time is

$$
D\left.\frac{\partial u}{\partial y}\right|_{0}=Dc\,\frac{2}{\sqrt\pi}\,\frac{1}{(4Dt)^{1/2}}=c\left(\frac{D}{\pi t}\right)^{1/2}.
$$

Multiplication by the charge gives the planar current density

$$
P(t)=zc\left(\frac{D}{\pi t}\right)^{1/2}. \tag{4}
$$

It falls with time because the depleted layer thickens. For $D=t=c=1$ the flux is $1/\sqrt\pi=0.56419$; a discretized diffusion operator gives 0.56418.

### Growth of one hemisphere

Consider now a single nucleus of radius $r(t)$ on an inert plane. No ions cross the plane, so the density has zero normal slope there. This is the symmetry that the field around a complete sphere has on its equatorial plane. The solution above the electrode is therefore half of the field around a sphere.

Suppose that the radius changes slowly enough for the field near the nucleus to be steady. With $\rho$ the distance from the centre,

$$
\frac{1}{\rho^2}\frac{d}{d\rho}\left(\rho^2\frac{du}{d\rho}\right)=0,\qquad u(r)=0,\qquad u(\infty)=c .
$$

The general solution is a constant plus a multiple of $1/\rho$, and the two conditions fix it as $u=c(1-r/\rho)$. The flux per unit area into the nucleus is $D\,du/d\rho$ at $\rho=r$, which is $Dc/r$.

The hemisphere has surface area $2\pi r^2$, and its volume grows at the rate $2\pi r^2\,dr/dt$. Equating this to the volume brought by the arriving ions gives

$$
2\pi r^2\frac{dr}{dt}=v\,(2\pi r^2)\frac{Dc}{r}\quad\Longrightarrow\quad r\frac{dr}{dt}=cvD .
$$

Integration from $r(0)=0$ yields

$$
r^2=2cvDt. \tag{5}
$$

The current into one nucleus is the charge times the surface area times the flux:

$$
I_1=z\,(2\pi r^2)\frac{Dc}{r}=2\pi zDc\,r=2\pi zDc\,(2cvDt)^{1/2}. \tag{6}
$$

It rises as $t^{1/2}$. The flux per unit area falls as $1/r$, but the area grows as $r^2$.

The steady field is justified when diffusion over a distance $r$ takes much less time than the growth itself. That diffusion time is of order $r^2/D=2cvt$, so the steady law is the limit of small $cv$. The approach to this limit is slow: the second derivation shows that the relative error of $r^2$ is about $(\pi cv/2)^{1/2}$, so $(cv)^{1/2}$ must be small and not only $cv$. The product $cv$ compares the density of ions in solution with the density of atoms in the metal, and it is small for a dilute solution.

At very early times equation (6) fails for another reason. The required flux $Dc/r$ grows without limit as $r\to0$, while any real discharge step has a finite rate. The smallest nuclei are then limited by that step and not by diffusion.

### The equivalent planar zone

The fields of many hemispheres interact in three dimensions, and equation (6) cannot simply be added for all of them at late times. The model replaces each nucleus by a disc on the electrode, of radius $\delta$, to which ions arrive by planar diffusion. The disc is chosen so that it carries the same current as the isolated nucleus:

$$
\pi\delta^2\,zc\left(\frac{D}{\pi t}\right)^{1/2}=2\pi zDc\,(2cvDt)^{1/2}.
$$

Cancel $\pi zc$ on both sides and multiply by $(\pi t/D)^{1/2}$:

$$
\delta^2=2D\,(2cvDt)^{1/2}\left(\frac{\pi t}{D}\right)^{1/2}=2(2\pi cv)^{1/2}Dt=(8\pi cv)^{1/2}Dt .
$$

Hence

$$
\delta^2=kDt,\qquad k=(8\pi cv)^{1/2}. \tag{7}
$$

The zone area grows linearly in time. One factor $t^{1/2}$ comes from the growing current of the nucleus, the other from the falling planar current density with which it is compared.

The disc is much larger than the nucleus. Since $k^2=8\pi cv$, equation (5) can be written $r^2=k^2Dt/(4\pi)$, and

$$
\frac{r^2}{\delta^2}=\frac{k}{4\pi}. \tag{8}
$$

For small $k$ the zones overlap while the metal still occupies a small part of the surface.

When discs overlap, the model lets the common area count once, since the ions arriving above it can be deposited once. The total current density is then

$$
I(t)=P(t)\,S(t), \tag{9}
$$

where $S$ is the fraction of the electrode covered by the union of the discs. This is a closure, not a solution of the diffusion problem for many hemispheres. It uses one planar current density for all zones, which is consistent here because all nuclei have the same age.

### The covered fraction

Let $M=NA$ nuclei lie on an electrode of area $A$. A chosen point is uncovered if no nucleus lies within the distance $\delta$. One nucleus avoids this neighbourhood with probability $1-\pi\delta^2/A$. The nuclei are independent, so the probabilities multiply:

$$
1-S=\left(1-\frac{\pi\delta^2}{A}\right)^{NA}.
$$

For a large electrode the logarithm of the right side is $NA\left[-\pi\delta^2/A+O(A^{-2})\right]$, which tends to $-\pi N\delta^2$. Therefore

$$
S=1-e^{-\pi N\delta^2}=1-e^{-x},\qquad x=\pi NkDt. \tag{10}
$$

The quantity $x$ is the total area of all discs per unit electrode area, with overlaps counted repeatedly. Inserting (4) and (10) in (9) gives the transient (1).

At $x=x_m$ the formula gives a covered fraction of 0.715. A simulation with randomly placed discs gives 0.714, within its sampling error of about 0.002.

The two limits follow directly. For $x\ll1$, $1-e^{-x}\approx x$, and

$$
I\approx P\,\pi N\delta^2=N I_1 ,
$$

where the last step is the definition of the disc. The nuclei then act independently and the current rises as $t^{1/2}$. For $x\gg1$ the exponential vanishes and $I\approx P$, so the current falls as $t^{-1/2}$ and no longer depends on $N$.

### The maximum

Replace the time by $x$. From $t=x/(\pi NkD)$ one has $D/(\pi t)=D^2kN/x$, and (1) becomes

$$
I=zDc\,(kN)^{1/2}g(x),\qquad g(x)=x^{-1/2}(1-e^{-x}). \tag{11}
$$

The derivative of the shape function is

$$
g'(x)=-\tfrac12x^{-3/2}(1-e^{-x})+x^{-1/2}e^{-x}.
$$

Multiplication by the positive factor $2x^{3/2}e^x$ gives

$$
2x^{3/2}e^xg'(x)=-(e^x-1-2x).
$$

The function $h(x)=e^x-1-2x$ vanishes at $x=0$, has slope $-1$ there, and has the positive second derivative $e^x$. It first becomes negative, then turns upward and crosses zero once. Thus $g'$ is positive before this crossing and negative after it, and the crossing is the single maximum. This proves (2).

The root can be written with the Lambert function $W$, defined by $W(a)e^{W(a)}=a$. With $w=-(x+\tfrac12)$, equation (2) reads $e^{-w-1/2}=-2w$, or $we^w=-\tfrac12e^{-1/2}$. The principal branch gives $w=-\tfrac12$, that is $x=0$. The other real branch gives $x_m=-\tfrac12-W_{-1}(-\tfrac12e^{-1/2})$.

At the root, $e^{-x_m}=1/(1+2x_m)$, so $1-e^{-x_m}=2x_m/(1+2x_m)$. The height is

$$
I_m=zDc\,(kN)^{1/2}\frac{2x_m^{1/2}}{1+2x_m}=0.638\,zDc\,(kN)^{1/2}. \tag{12}
$$

Squaring and multiplying by $t_m=x_m/(\pi NkD)$ gives

$$
I_m^2t_m=z^2D^2c^2kN\,\frac{4x_m}{(1+2x_m)^2}\,\frac{x_m}{\pi NkD}
=z^2c^2D\,\frac{4x_m^2}{\pi(1+2x_m)^2}.
$$

This is (3). More nuclei make the peak earlier and higher, with $t_m\propto N^{-1}$ and $I_m^2\propto N$, and the two changes cancel.

Dividing (1) by its value at $t_m$ and writing $T=t/t_m$ gives a transient without material constants:

$$
\left(\frac{I}{I_m}\right)^2=\frac1T\left[\frac{1-e^{-x_mT}}{1-e^{-x_m}}\right]^2=\frac{1.954}{T}\left[1-e^{-1.2564\,T}\right]^2. \tag{13}
$$

Its values at $T=0.5$, 1, 2 and 4 are 0.850, 1, 0.825 and 0.482.

### A numerical case

Take the round model parameters $z=2$, $c=3\times10^{-5}$ Å$^{-3}$, $D=10^{11}$ Å$^2$/s, $v=12$ Å$^3$ and $N=10^{-10}$ Å$^{-2}$. Then $cv=3.6\times10^{-4}$ and

$$
k=(8\pi\times3.6\times10^{-4})^{1/2}=0.0951,
$$

$$
t_m=\frac{1.2564}{\pi\times10^{-10}\times0.0951\times10^{11}}\ \text{s}=0.42\ \text{s}.
$$

Equation (12) gives the peak current density

$$
I_m=0.638\times2\times10^{11}\times3\times10^{-5}\,(0.0951\times10^{-10})^{1/2}=11.8
$$

elementary charges per Å$^2$ and second, which is 18.9 mA/cm$^2$. A direct numerical search for the peak of (1) gives the same time and height.

At the time of the peak an isolated nucleus would have the radius $(2cvDt_m)^{1/2}=5.5\times10^3$ Å, while the zones have the radius $(kDt_m)^{1/2}=6.3\times10^4$ Å. The length $N^{-1/2}$, which sets the scale of the spacing, is $10^5$ Å. With the isolated radius the metal would cover about 0.9% of the electrode. The competition for ions makes the nuclei somewhat smaller, so the metal covers less than this, while the zones cover 72%. The current therefore passes its maximum because the nuclei compete for ions, long before the metal closes into a film.

## Second derivation: similarity growth and a balance for the covered fraction

### Symbols and results carried over

The electrode carries $N$ randomly placed nuclei per unit area, all formed at $t=0$. The ions have charge $z$, density $c$ and diffusion coefficient $D$, and each adds the volume $v$ to the metal. The planar current density is $P=zc(D/\pi t)^{1/2}$. The closure is $I=PS$, where $S$ is the fraction of the electrode covered by equivalent planar zones. With a steady diffusion field around each nucleus, the first derivation found $r^2=2cvDt$ for the radius, $k=(8\pi cv)^{1/2}$ for the zone constant, $S=1-e^{-x}$ with $x=\pi NkDt$, and $I_m^2t_m/(z^2c^2D)=0.1629$ at the maximum.

The second derivation keeps $P$ and the closure. It drops the steady field, obtains $S$ from a differential balance, and finds the maximum without using the time or the growth constant as the variable.

With steady growth of each nucleus and the closure $I=PS$, the first derivation has given the current transient and the value 0.1629 for $I_m^2t_m/(z^2c^2D)$ at its maximum. It remains to carry out the second derivation, without the steady field, and to examine what the result owes to the growth law, the random placement and the closure.
